# Surface binding energy of a terrace atom on Ni(100)

## Problem

A pair-bond model of nickel has the face-centred cubic structure (compiled values, Changle Li 2021) and an assumed cohesive energy $E_{\text{coh}}=$ 4.4 eV per atom. Find the energy $U$ needed to remove one atom from the complete top layer of a flat (100) terrace. Compare it with the energy needed to remove an atom from a kink.

**Premises.** Each nearest-neighbour pair contributes $-\varepsilon$ to the energy, with $\varepsilon>0$, and no other pair contributes. The remaining atoms keep their positions. The removed atom ends at rest, far from the crystal. Separated atoms at rest define zero energy, and $E_{\text{coh}}>0$ is the energy per atom needed to separate the bulk crystal completely.

## Result

For a surface atom with $z_s$ nearest neighbours in a crystal of bulk coordination $z$,

$$U=z_s\varepsilon=\frac{2z_s}{z}\,E_{\text{coh}} .$$

| Site | $z_s$ | $U/E_{\text{coh}}$ | $U$ (eV) |
|---|---|---|---|
| (100) terrace | 8 | 4/3 | 5.87 |
| kink | 6 | 1 | 4.40 |

These energies belong to the model with the assumed $E_{\text{coh}}$.

## Solution

**1. Bond energy.** In a bulk crystal of $N$ atoms, each atom has $z$ bonds and each bond is shared by two atoms. The crystal therefore contains $Nz/2$ bonds, and separating it completely costs $Nz\varepsilon/2$. Per atom,

$$E_{\text{coh}}=\frac{z}{2}\,\varepsilon
\quad\Longrightarrow\quad
\varepsilon=\frac{2E_{\text{coh}}}{z}.$$

With cubic lattice parameter $a$, the nearest neighbours of an fcc atom lie at

$$\frac a2(\pm1,\pm1,0),\quad \frac a2(\pm1,0,\pm1),\quad \frac a2(0,\pm1,\pm1),$$

with independent signs. Hence $z=12$ and

$$\varepsilon=\frac{2\times\text{4.4 eV}}{12}=\text{0.733 eV}.$$

**2. Removal energy.** Removing a surface atom breaks its $z_s$ bonds and leaves all other bonds intact. Each broken bond raises the energy by the full $\varepsilon$, so $U=z_s\varepsilon$. Substituting $\varepsilon$ from step 1 gives the stated formula.

**3. Terrace atom.** Let the outward normal be $+z$. The four neighbours with positive third component are missing. Four neighbours in the layer and four in the layer below remain, so $z_s=8$:

$$U_{\text{terrace}}=8\times\text{0.733 eV}=\frac43E_{\text{coh}}=\text{5.87 eV}.$$

**4. Kink atom.** Consider a kink in a step along $[110]$. Its atom keeps the four neighbours below, one neighbour in its own row at $\frac a2(-1,-1,0)$, and one in the adjoining row at $\frac a2(1,-1,0)$. Thus $z_s=6=z/2$ and

$$U_{\text{kink}}=6\times\text{0.733 eV}=E_{\text{coh}}=\text{4.40 eV}.$$

**5. Comparison.** The terrace atom has two more bonds to break than the kink atom:

$$U_{\text{terrace}}-U_{\text{kink}}=2\varepsilon=\frac13E_{\text{coh}}=\text{1.47 eV}.$$

This difference is also the net energy needed to move a terrace atom to a distant kink site: eight bonds are broken and six are formed.